**Cube-root fluctuations of a facet-edge step**

The program tests the result std$(x_1)=0.902\,w$ with $w=[(kT)^2R/(2B^2)]^{1/3}$, where $x_1$ is the position of the step bordering the facet, $B$ the step stiffness and $R$ the edge's radius of curvature. It asserts that a hard-core many-step model agrees with one-body determinants at one and at two positions along the edge. A numerically constructed anisotropic equilibrium shape must reproduce $R=2B/F$, with $F$ the outward force per step length, and the fermion step density. Lattice calculations give a fitted size exponent of 0.337 and a width that approaches the Tracy–Widom value. Random-matrix sampling checks the amplitude without repulsion, and checks that width divided by $w$ stays the same within 5% between two system sizes when inverse-square repulsion is present. For rough lead (111) parameters at 400 K and $R=250$ nm, the output gives a width of 1.07 nm and a correlation length of 24 nm. Elastic repulsion of the rough strength $A=0.01$ eV nm raises that width by 12 to 14%, while a factor of two in stiffness changes it by a factor of about 1.6.

## Program and output

```python
"""
Result under test: the step bordering an equilibrium facet fluctuates with
    std(x1) = sqrt(Var chi) * w,   w = [ (kT)^2 R / (2 B^2) ]^(1/3),
so its width grows as (crystal size)^(1/3).
Symbols: B step stiffness (energy/length), R radius of curvature of the facet
edge, F outward force per step length, chi Tracy-Widom (GUE) variable,
x across the steps (away from the facet), y along them.
Transfer generator along y: H = -Gamma d2/dx2 - (F_eff/kT) x, Gamma = kT/(2B).
Lattice seas use Gamma = 1 and F_eff/kT = 1/size, so that w = size^(1/3) sites.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import minimize_scalar
from scipy.special import airy, ai_zeros

rng = np.random.default_rng(12345)

# ---- one step: Gaussian path weights against Airy levels -------------------
kT0, B0, F0, dy = 1.0, 2.0, 0.5, 0.02
grid = np.arange(-8.0, 8.0001, 0.04)
hop = np.exp(-B0 * (grid[:, None] - grid[None, :])**2 / (2 * kT0 * dy))
hop *= 0.04 * np.sqrt(B0 / (2 * np.pi * kT0 * dy))
half = np.exp(-F0 * np.abs(grid) * dy / (2 * kT0))
transfer = half[:, None] * hop * half[None, :]
path_levels = -np.log(np.linalg.eigvalsh(transfer)[::-1][:2]) / dy
w_single = (kT0**2 / (2 * B0 * F0))**(1 / 3)
zeros = ai_zeros(1)
airy_levels = F0 * w_single / kT0 * np.array([-zeros[1][0], -zeros[0][0]])
assert np.allclose(path_levels, airy_levels, rtol=0.01)


# ---- determinants for the first step ---------------------------------------
def two_position_kernels(energies, vectors, n_occ, mu, y):
    """Equal-position kernel and the two kernels linking positions 0 and y."""
    occ, emp = vectors[:, :n_occ], vectors[:, n_occ:]
    equal = occ @ occ.T
    later = (occ * np.exp(-y * (mu - energies[:n_occ]))) @ occ.T
    earlier = -(emp * np.exp(-y * (energies[n_occ:] - mu))) @ emp.T
    return equal, later, earlier


def joint_empty(equal, later, earlier, a, b):
    """Probability that the first a sites at 0 and first b at y are empty."""
    block = np.empty((a + b, a + b))
    block[:a, :a] = equal[:a, :a]
    block[:a, a:] = earlier[:a, :b]
    block[a:, :a] = later[:b, :a]
    block[a:, a:] = equal[:b, :b]
    return np.linalg.det(np.eye(a + b) - block)


# ---- several hard-core steps, built from the no-crossing rule --------------
sites, steps, slope, y_gap = 10, 3, 0.3, 0.7
configs = list(itertools.combinations(range(sites), steps))
index = {c: i for i, c in enumerate(configs)}
many = np.zeros((len(configs), len(configs)))
for c, i in index.items():
    many[i, i] = -slope * sum(c)
    for p in range(steps):
        for move in (-1, 1):
            new = c[p] + move
            if 0 <= new < sites and new not in c:
                moved = tuple(sorted(c[:p] + (new,) + c[p + 1:]))
                many[index[moved], i] = -1.0
many_e, many_v = np.linalg.eigh(many)
ground = many_v[:, 0]
one_e, one_v = eigh_tridiagonal(-slope * np.arange(sites), -np.ones(sites - 1))
assert abs(many_e[0] - one_e[:steps].sum()) < 1e-9
mu_small = 0.5 * (one_e[steps - 1] + one_e[steps])
kernels = two_position_kernels(one_e, one_v, steps, mu_small, y_gap)
evolve = expm(-y_gap * (many - many_e[0] * np.eye(len(configs))))
first = np.array([c[0] for c in configs])
for a in range(1, 7):
    direct = np.sum(ground[first >= a]**2)
    assert abs(direct - np.linalg.det(np.eye(a) - kernels[0][:a, :a])) < 1e-9
    for b in range(1, 7):
        direct = (ground * (first >= a)) @ evolve @ (ground * (first >= b))
        assert abs(direct - joint_empty(*kernels, a, b)) < 1e-9

# ---- anisotropic equilibrium shape: force balance and step density ---------
F_w, th0 = 0.02, 0.3      # kT = 1, heights in units of the step height


def line(t):
    return 1 + 0.02 * np.cos(4 * t)


def stiff(t):
    return 1 - 0.30 * np.cos(4 * t)


def cubic(t):
    return np.pi**2 / (6 * stiff(t))


def height(r):
    """Surface height from the numerical Legendre transform."""
    def negative(t):
        u = F_w / 2 * (r[0] * np.cos(t) + r[1] * np.sin(t)) - line(t)
        return -np.sign(u) * abs(u)**1.5 * 2 / (3 * np.sqrt(3 * cubic(t)))
    best = minimize_scalar(negative, bounds=(th0 - 0.4, th0 + 0.4),
                           method="bounded", options={"xatol": 1e-10})
    return 2 / F_w * best.fun


def edge_point(t):
    normal = np.array([np.cos(t), np.sin(t)])
    tangent = np.array([-np.sin(t), np.cos(t)])
    return 2 / F_w * (line(t) * normal - 0.08 * np.sin(4 * t) * tangent)


def gradient(func, r, h):
    ex, ey = np.array([h, 0.0]), np.array([0.0, h])
    return np.array([func(r + ex) - func(r - ex),
                     func(r + ey) - func(r - ey)]) / (2 * h)


def surface_energy(rho):
    size, t = np.hypot(*rho), np.arctan2(rho[1], rho[0])
    return line(t) * size + cubic(t) * size**3


def flux(r):
    return gradient(surface_energy, -gradient(height, r, 1e-3), 1e-5)


pa, pb, pc = (edge_point(th0 + s) for s in (-0.01, 0.0, 0.01))
sides = [np.hypot(*(pa - pb)), np.hypot(*(pb - pc)), np.hypot(*(pc - pa))]
u1, u2 = pb - pa, pc - pa
R_w = np.prod(sides) / (2 * abs(u1[0] * u2[1] - u1[1] * u2[0]))
n0 = np.array([np.cos(th0), np.sin(th0)])
out = pb + 5 * n0
ex, ey = np.array([0.2, 0.0]), np.array([0.0, 0.2])
divergence = ((flux(out + ex) - flux(out - ex))[0]
              + (flux(out + ey) - flux(out - ey))[1]) / 0.4
assert abs(divergence / F_w - 1) < 2e-3
assert abs(F_w * R_w / (2 * stiff(th0)) - 1) < 2e-3
dist, h = 0.1, 0.005
rho_shape = -(height(pb + (dist + h) * n0)
              - height(pb + (dist - h) * n0)) / (2 * h)
force_left = F_w - stiff(th0) / R_w
rho_fermi = np.sqrt(2 * stiff(th0) * force_left * dist) / np.pi
assert abs(rho_shape / rho_fermi - 1) < 0.01

# ---- Tracy-Widom moments from the Airy-kernel determinant ------------------
gl_x, gl_w = np.polynomial.legendre.leggauss(48)


def airy_gap(s):
    u, wt = s + 8 * (gl_x + 1), 8 * gl_w
    ai, aip = airy(u)[:2]
    diff = u[:, None] - u[None, :]
    np.fill_diagonal(diff, 1.0)
    k = (ai[:, None] * aip[None, :] - aip[:, None] * ai[None, :]) / diff
    np.fill_diagonal(k, aip**2 - u * ai**2)
    root = np.sqrt(wt)
    return np.linalg.det(np.eye(len(u)) - root[:, None] * k * root[None, :])


low, high = -8.0, 6.0
nodes, weights = np.polynomial.legendre.leggauss(80)
s_nodes = low + (high - low) * (nodes + 1) / 2
s_wts = weights * (high - low) / 2
cdf = np.array([airy_gap(s) for s in s_nodes])
chi_mean = high - np.sum(s_wts * cdf)
chi_var = high**2 - np.sum(s_wts * 2 * s_nodes * cdf) - chi_mean**2
chi_std = np.sqrt(chi_var)


# ---- lattice seas of growing size ------------------------------------------
def lattice_sea(size):
    w = size**(1 / 3)
    length = int(4 * size + 20 * w)
    e, v = eigh_tridiagonal(-np.arange(length) / size, -np.ones(length - 1))
    n = int(np.sum(e < -2 - 10 * w / size))
    mu = 0.5 * (e[n - 1] + e[n])
    return w, e, v, n, mu, -(mu + 2) * size


def first_step(sea):
    w, e, v, n, mu, edge = sea
    rows = v[:int(edge + 6 * w), :n]
    k = rows @ rows.T
    surv = np.array([np.linalg.det(np.eye(s + 1) - k[:s + 1, :s + 1])
                     for s in range(len(k))])
    mean = surv.sum()
    var = np.sum((2 * np.arange(len(k)) + 1) * surv) - mean**2
    return mean, np.sqrt(var), np.diag(k)


sizes = np.array([50, 100, 200, 400])
widths = []
for size in sizes:
    sea = lattice_sea(size)
    mean, std, density = first_step(sea)
    widths.append(std)
widths = np.array(widths)
exponent = np.polyfit(np.log(sizes), np.log(widths), 1)[0]
assert abs(exponent - 1 / 3) < 0.01
assert abs(widths[-1] / sea[0] / chi_std - 1) < 0.02
offset_lattice = (mean - sea[5]) / sea[0]
assert abs(offset_lattice + chi_mean) < 0.05
counted = np.interp(sea[5] + 5 * sea[0], np.arange(len(density)) + 0.5,
                    np.cumsum(density))
predicted_count = 2 / (3 * np.pi) * 5**1.5
assert abs(counted / predicted_count - 1) < 0.03


# ---- correlations along the edge -------------------------------------------
def edge_covariance(sea, tau):
    """Covariance of x1 at two places a distance tau*w^2 apart."""
    w, e, v, n, mu, edge = sea
    rows = v[int(edge - 5 * w):int(edge + 5 * w)]
    ks = two_position_kernels(e, rows, n, mu, tau * w**2)
    m = len(rows)
    single = [np.linalg.det(np.eye(a) - ks[0][:a, :a])
              for a in range(1, m + 1)]
    total = 0.0
    for a in range(1, m + 1):
        for b in range(a, m + 1):
            term = joint_empty(*ks, a, b) - single[a - 1] * single[b - 1]
            total += term if a == b else 2 * term
    return total


correlation = []
for size in (64, 343):
    sea = lattice_sea(size)
    std = first_step(sea)[1]
    correlation.append(edge_covariance(sea, 1.0) / std**2)
assert abs(correlation[0] - correlation[1]) < 0.02
wander = 2 * (std**2 - edge_covariance(sea, 0.05)) / (2 * 0.05 * sea[0]**2)
assert abs(wander - 1) < 0.1

# ---- worked example: lead crystallite, (111) facet, rough values -----------
kB = constants.k / constants.e
T, R, B, a0, A = 400.0, 250.0, 0.3, 0.495, 0.01     # K, nm, eV/nm, nm, eV nm
kT = kB * T
F = 2 * B / R
F_eff = F - B / R
w = (kT**2 / (2 * B * F_eff))**(1 / 3)
along = 2 * B * w**2 / kT
atom_area = np.sqrt(3) / 4 * a0**2
row = np.sqrt(6) / 4 * a0


def width_nm(radius, stiffness):
    return chi_std * (kT**2 * radius / (2 * stiffness**2))**(1 / 3)


# discrete atomic rows at the example's own w/row
row_sea = lattice_sea((w / row)**3)
row_factor = first_step(row_sea)[1] / row_sea[0] / chi_std

# inverse-square repulsion: lam(lam-1) = A B/(kT)^2
g = A * B / kT**2
lam = (1 + np.sqrt(1 + 4 * g)) / 2


def trap_state(x):
    gaps = abs((x[0] - x[1]) * (x[0] - x[2]) * (x[1] - x[2]))
    return gaps**lam * np.exp(-np.sum(x**2) / 4)


for x in (np.array([-1.5, 0.2, 1.9]), np.array([-2.2, -0.6, 1.1])):
    psi, d = trap_state(x), 1e-3
    kinetic = -sum(trap_state(x + d * u) + trap_state(x - d * u) - 2 * psi
                   for u in np.eye(3)) / (d**2 * psi)
    pair = sum(2 * lam * (lam - 1) / (x[i] - x[j])**2
               for i, j in ((0, 1), (0, 2), (1, 2)))
    local = kinetic + np.sum(x**2) / 4 + pair
    assert abs(local - 1.5 * (1 + 2 * lam)) < 1e-3


def trap_edge_width(strength, n, samples=4000):
    """std of the outermost step over the free-fermion scale w, by sampling."""
    m = min(n, int(12 * n**(1 / 3)))
    freedom = 2 * strength * (n - np.arange(1, m))
    top = np.empty(samples)
    for i in range(samples):
        top[i] = eigh_tridiagonal(rng.standard_normal(m),
                                  np.sqrt(rng.chisquare(freedom) / 2),
                                  eigvals_only=True, select="i",
                                  select_range=(m - 1, m - 1))[0]
    edge = 2 * np.sqrt(n * strength)
    return top.std() / (2 / edge)**(1 / 3)


free_sampled = trap_edge_width(1.0, 800)
rep_large = trap_edge_width(lam, 800)
rep_small = trap_edge_width(lam, 100)
assert abs(free_sampled / chi_std - 1) < 0.04
assert abs(rep_large / rep_small - 1) < 0.05

# ---- output ----------------------------------------------------------------
print("TESTS AND UNIVERSAL NUMBERS (dimensionless unless stated)")
print(f"single step levels, path sum: {path_levels[0]:.4f} {path_levels[1]:.4f}")
print(f"single step levels, Airy: {airy_levels[0]:.4f} {airy_levels[1]:.4f}")
print(f"Wulff test: F R/(2B) = {F_w * R_w / (2 * stiff(th0)):.4f}")
print(f"Wulff test: divergence/F = {divergence / F_w:.5f}")
print(f"Wulff density / fermion density = {rho_shape / rho_fermi:.4f}")
print(f"mean of chi = {chi_mean:.4f}")
print(f"variance of chi = {chi_var:.4f}")
print(f"std of chi = {chi_std:.4f}")
for size, std in zip(sizes, widths):
    print(f"lattice size {size}: std = {std:.3f} sites, "
          f"std/w = {std / size**(1 / 3):.4f}")
print(f"fitted size exponent = {exponent:.4f}")
print(f"lattice mean offset/w, size 400 = {offset_lattice:.3f}")
print(f"steps within 5w of edge: lattice {counted:.3f}, "
      f"formula {predicted_count:.3f}")
print(f"correlation at one length unit, size 64 = {correlation[0]:.3f}")
print(f"correlation at one length unit, size 343 = {correlation[1]:.3f}")
print(f"short-distance variance / free wandering = {wander:.3f}")
print(f"free steps, matrix sampling: std/w = {free_sampled:.3f}")
print("EXAMPLE: lead (111) facet, rough inputs")
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"facet edge radius = {R:.0f} nm")
print(f"step stiffness = {B:.2f} eV/nm")
print(f"lattice constant = {a0:.3f} nm, row spacing = {row:.3f} nm")
print(f"force on step F = {F:.5f} eV/nm^2")
print(f"force compressing the steps = {F_eff:.5f} eV/nm^2")
print(f"area per atom = {atom_area:.4f} nm^2")
print(f"driving energy per atom = {1000 * F * atom_area:.3f} meV")
print(f"edge scale w = {w:.3f} nm")
print(f"edge width (std) = {chi_std * w:.3f} nm = {chi_std * w / row:.2f} rows")
print(f"mean offset behind classical edge, no repulsion = {-chi_mean * w:.3f} nm")
print(f"correlation length along edge = {along:.1f} nm")
for radius in (R / 8, R, 8 * R):
    print(f"continuum edge width at R = {radius:.2f} nm: {width_nm(radius, B):.3f} nm")
print("NEGLECTED EFFECTS")
print(f"repulsion A = {A:.3f} eV nm, A B/(kT)^2 = {g:.2f}, lambda = {lam:.2f}")
print(f"with repulsion: std/w = {rep_large:.3f} (800), {rep_small:.3f} (100)")
print(f"width factor from repulsion = {rep_large / free_sampled:.2f}")
print(f"width factor from discrete rows, single-hop model = {row_factor:.4f}")
print(f"edge rotation per correlation length = {np.degrees(along / R):.1f} deg")
print(f"perimeter / correlation length = {2 * np.pi * R / along:.0f}")
print(f"edge width at half stiffness = {width_nm(R, B / 2):.2f} nm")
print(f"edge width at double stiffness = {width_nm(R, 2 * B):.2f} nm")
print("all good")
```

Output:

```
TESTS AND UNIVERSAL NUMBERS (dimensionless unless stated)
single step levels, path sum: 0.4042 0.9279
single step levels, Airy: 0.4043 0.9279
Wulff test: F R/(2B) = 1.0000
Wulff test: divergence/F = 1.00000
Wulff density / fermion density = 1.0001
mean of chi = -1.7711
variance of chi = 0.8132
std of chi = 0.9018
lattice size 50: std = 3.291 sites, std/w = 0.8932
lattice size 100: std = 4.161 sites, std/w = 0.8964
lattice size 200: std = 5.254 sites, std/w = 0.8984
lattice size 400: std = 6.629 sites, std/w = 0.8996
fitted size exponent = 0.3368
lattice mean offset/w, size 400 = 1.770
steps within 5w of edge: lattice 2.375, formula 2.373
correlation at one length unit, size 64 = 0.370
correlation at one length unit, size 343 = 0.372
short-distance variance / free wandering = 0.946
free steps, matrix sampling: std/w = 0.919
EXAMPLE: lead (111) facet, rough inputs
temperature = 400 K, kT = 0.03447 eV
facet edge radius = 250 nm
step stiffness = 0.30 eV/nm
lattice constant = 0.495 nm, row spacing = 0.303 nm
force on step F = 0.00240 eV/nm^2
force compressing the steps = 0.00120 eV/nm^2
area per atom = 0.1061 nm^2
driving energy per atom = 0.255 meV
edge scale w = 1.182 nm
edge width (std) = 1.066 nm = 3.52 rows
mean offset behind classical edge, no repulsion = 2.093 nm
correlation length along edge = 24.3 nm
continuum edge width at R = 31.25 nm: 0.533 nm
continuum edge width at R = 250.00 nm: 1.066 nm
continuum edge width at R = 2000.00 nm: 2.131 nm
NEGLECTED EFFECTS
repulsion A = 0.010 eV nm, A B/(kT)^2 = 2.52, lambda = 2.17
with repulsion: std/w = 1.030 (800), 1.045 (100)
width factor from repulsion = 1.12
width factor from discrete rows, single-hop model = 0.9915
edge rotation per correlation length = 5.6 deg
perimeter / correlation length = 65
edge width at half stiffness = 1.69 nm
edge width at double stiffness = 0.67 nm
all good
```
